Valence-Band Origin of Polarised Surface Emission from m-Plane InGaN on GaN

An m-plane In0.2Ga0.8N layer grown coherently on GaN is compressed by 2.18 % along a and by 1.96 % along c. In the model below, these two compressions change the energy difference between the X-like and Z-like valence states by +177 meV and −161 meV. Little is left of either: with the crystal field included, X lies 30 meV above Z. At 300 K this is still enough, in a zone-centre model, for 76 % of the light emitted along the surface normal to be polarised perpendicular to c. The derivation shows where the 30 meV come from, how they set the polarisation, and how easily they can be lost.

**1. Geometry and strain**

Take x along a (in the plane), y along the growth normal m, and z along c (in the plane). Light leaving along y has its electric field in the xz plane, so "perpendicular to c" means polarised along x. All energies are electron energies: the highest valence level is the first to hold holes.

The coherent layer takes the in-plane lattice constants of GaN. Linear interpolation between GaN and InN gives a = 3.2602 Å and c = 5.2886 Å for the free alloy, so

εxx = 3.189/3.2602 − 1 = −2.184 %
εzz = 5.185/5.2886 − 1 = −1.959 %

The surface is free, so the normal stress vanishes:

σyy = C12 εxx + C11 εyy + C13 εzz = 0
εyy = −(C12 εxx + C13 εzz)/C11

With C11, C12, C13 = 360, 140, 105 GPa,

εyy = (140 × 2.184 + 105 × 1.959)/360 % = +1.421 %

The layer expands along the normal. In wurtzite the elastic constants do not couple normal strains to shear strains along these axes, so all shear strains vanish. The piezoelectric polarisation along y is proportional to the shear εyz and the spontaneous polarisation lies along c. Hence there is no polarisation field across the well, and none is included.

**2. The valence Hamiltonian**

The valence states at the zone centre are p-like. Let L be the angular momentum operators for L = 1 in units of ħ, and σ the Pauli matrices. Without shear, the wurtzite Hamiltonian is

H = Δ1 Lz² + Δ2 Lz σz + Δ3 (Lx σx + Ly σy)
  + (D1 + D3 Lz²) εzz + (D2 + D4 Lz²)(εxx + εyy)
  − D5 (L₊² + L₋²)(εxx − εyy)

with L± = (Lx ± iLy)/√2. Here Δ1 is the crystal-field energy, Δ2 and Δ3 describe spin-orbit coupling, and D1 to D5 are deformation potentials. The factor 1/√2 in L± matters, because it fixes the meaning of D5. The cross terms cancel in the sum of squares:

L₊² + L₋² = ½[(Lx + iLy)² + (Lx − iLy)²] = Lx² − Ly²

In the basis X, Y, Z the operators have elements (Lk)ij = −i εkij, where εkij is here the antisymmetric symbol. Each operator annihilates the orbital along its own axis, and its square gives 1 on the other two:

Lx² = diag(0, 1, 1), Ly² = diag(1, 0, 1), Lz² = diag(1, 1, 0)
Lx² − Ly² = diag(−1, 1, 0)

The part without spin is therefore diagonal. Write E0 = D1 εzz + D2(εxx + εyy), which is common to all three states. Then

E_X = E0 + Δ1 + D3 εzz + D4(εxx + εyy) + D5(εxx − εyy)
E_Y = E0 + Δ1 + D3 εzz + D4(εxx + εyy) − D5(εxx − εyy)
E_Z = E0

Subtracting gives the two splittings:

E_X − E_Y = 2 D5 (εxx − εyy)
δ ≡ E_X − E_Z = Δ1 + (D4 + D5) εxx + (D4 − D5) εyy + D3 εzz

D1 and D2 have dropped out of both.

The example uses Δ1 = 15 meV and D3, D4, D5 = 8.2, −4.1, −4.0 eV. The first splitting is

E_X − E_Y = 2 × (−4.0 eV) × (−2.184 − 1.421) % = 288 meV

D5 is negative and so is εxx − εyy, so X rises and Y falls. The compression along x and the expansion along y act together, and Y is removed from the band edge. The second splitting is

δ = 15.0 + 176.9 − 1.4 − 160.6 = 29.8 meV

in the order of the terms in the formula; the sum was taken before rounding.

**3. Why the in-plane difference decides**

The near-cancellation has a simple origin. If the strain response of the p states were isotropic, their strain Hamiltonian could contain only a common shift and a term β εij. Then E_X − E_Y = β(εxx − εyy) requires β = 2D5. The strain part of δ must be β(εxx − εzz), with no εyy term, so D4 = D5 and D3 = −2D5. In this limit

δ = Δ1 + 2 D5 (εxx − εzz)

Only the difference between the two in-plane strains remains. It is −0.225 % here, and 2 × (−4.0 eV) × (−0.225 %) gives 18 meV. The potentials of the example depart slightly from the isotropic relations, which lowers the strain part to 14.8 meV. Half of δ thus comes from strain and half from the crystal field.

Compression as such is therefore not the cause of the X–Z splitting. To see this, hold εxx at −2.184 %, set εzz to the same value and let εyy adjust. Then δ = 11.3 meV, which is below the crystal field alone. Compression along a must exceed that along c for strain to help appreciably. InGaN on GaN meets this condition because the relative mismatch between InN and GaN is larger for a than for c.

**4. Spin-orbit coupling**

Lz σz connects X with Y and keeps the spin. Lx σx + Ly σy connects Z with X or Y and flips the spin. The set {X↑, Y↑, Z↓} is therefore closed, and {X↓, Y↓, Z↑} is its time-reversed partner with the same energies. The couplings in the first set are

X↑,Y↑: Δ2 (Lz)XY = −iΔ2
X↑,Z↓: Δ3 (Ly)XZ ⟨↑|σy|↓⟩ = Δ3 (i)(−i) = Δ3
Y↑,Z↓: Δ3 (Lx)YZ ⟨↑|σx|↓⟩ = −iΔ3

Let a, b, c be the amplitudes on X↑, Y↑, Z↓ (from here to the end of this section, c is an amplitude). The eigenvalue equations are

(E − E_X) a = −iΔ2 b + Δ3 c
(E − E_Y) b = iΔ2 a − iΔ3 c
(E − E_Z) c = Δ3 a + iΔ3 b

Solve the second for b and insert it in the other two:

(E − E_X − Δ2²/(E − E_Y)) a = Δ3 [1 − Δ2/(E − E_Y)] c
(E − E_Z − Δ3²/(E − E_Y)) c = Δ3 [1 − Δ2/(E − E_Y)] a

No approximation has been made yet. Since Y lies far below, replace E in the small terms by Ē = (E_X + E_Z)/2. Take also Δ2 = Δ3 = 5 meV. The shifts of X and Z are then equal and leave δ unchanged. For unequal values, δ is replaced by δ + (Δ2² − Δ3²)/(Ē − E_Y). The remaining coupling is

g = Δ3 [1 − Δ2/(Ē − E_Y)]
 = 5.0 × (1 − 5.0/273.5) = 4.91 meV

where Ē − E_Y = 288.4 − 29.8/2 = 273.5 meV.

Measured from their mean, the two levels lie at ±Ω/2, with

Ω = √(δ² + 4g²) = 31.4 meV

For the upper level the first equation reads (Ω − δ)a/2 = g c, so

|c|²/|a|² = (Ω − δ)²/(4g²) = (Ω − δ)/(Ω + δ)

because 4g² = (Ω − δ)(Ω + δ). Neglecting the small Y weight |b|², so that |a|² + |c|² = 1,

|a|² = (1 + δ/Ω)/2, |c|² = (1 − δ/Ω)/2

The upper level is thus X-like with a Z weight of 2.5 %. Diagonalising all six states also gives 2.5 %. The lower level has the two weights interchanged.

**5. From levels to polarisation**

The conduction state is s-like, and optical recombination conserves spin. Assume equal momentum matrix elements, ⟨S|px|X⟩ = ⟨S|pz|Z⟩. For a field at angle φ from x in the surface plane, an electron with spin up recombines through the X part of the first set, with amplitude proportional to a cos φ. An electron with spin down recombines through the Z part, with amplitude proportional to c sin φ. The two electron spin states are distinct and equally populated, so intensities are added, not amplitudes:

I(φ) = Ix cos²φ + Iz sin²φ

The partner set gives the same result. The maximum is along x if Ix > Iz.

Assume non-degenerate holes and equal densities of states for the two levels. If the upper level has hole weight 1, the lower has w = exp(−Ω/kT). With p = |a|²,

Ix ∝ p + w(1 − p)
Iz ∝ (1 − p) + w p

The difference is (2p − 1)(1 − w) and the sum is 1 + w. Since 2p − 1 = δ/Ω and (1 − w)/(1 + w) = tanh(Ω/2kT), the polarisation ratio is

ρ ≡ (Ix − Iz)/(Ix + Iz) = (δ/Ω) tanh(Ω/2kT)

The hyperbolic tangent is positive, so in this two-level model ρ has the sign of δ at every finite temperature. Emission is mainly perpendicular to c when X lies above Z.

At 300 K, kT = 25.85 meV and

ρ = (29.84/31.42) × tanh(31.42/51.70) = 0.950 × 0.543 = 0.515

The share of x-polarised light is (1 + ρ)/2 = 76 %, and Ix/Iz = 3.1. The sum over all six states gives the same ρ to three digits. The formula was also tested against that sum for εzz from −3.0 % to −1.0 %, with εxx fixed and εyy adjusted, at 10, 100, 300 and 400 K. The absolute difference in ρ stayed below 2 × 10⁻⁴.

Two limits show what controls ρ. For kT ≪ Ω only the upper level is occupied and ρ → δ/Ω = 0.95. The remaining loss is the Z admixture caused by spin-orbit coupling. For kT ≫ Ω,

ρ ≈ δ/(2kT)

and the loss comes from holes in the Z-like level. The example lies between these limits: ρ is 0.90 at 100 K, 0.52 at 300 K and 0.41 at 400 K, with the band parameters held fixed.

**6. The unstrained crystal**

The two-level formula does not apply without strain, because X and Y are then degenerate. The levels can still be found by hand. Use u± = (X ± iY)/√2, which have Lz = ±1 and, with spin up, energies Δ1 ± Δ2. Their couplings to Z↓ are

⟨u₊↑|H|Z↓⟩ = [Δ3 − i(−iΔ3)]/√2 = 0
⟨u₋↑|H|Z↓⟩ = [Δ3 + i(−iΔ3)]/√2 = √2 Δ3

One level is at Δ1 + Δ2 = 20 meV. The other two come from energies 10 and 0 meV coupled by 7.07 meV, and lie at 5 ± 8.66 meV, that is, 13.66 and −3.66 meV. The Z weight of the 13.66 meV level is (1 − 10/17.32)/2 = 0.211, and that of the lowest is 0.789. At 300 K the hole weights are 1, 0.783 and 0.400. Half of each u± weight is X, so

Ix ∝ ½(1 + 0.783 × 0.789 + 0.400 × 0.211) = 0.851
Iz ∝ 0.783 × 0.211 + 0.400 × 0.789 = 0.481

and ρ = 0.28. The unstrained crystal already favours polarisation perpendicular to c, and the actual strain raises ρ from 0.28 to 0.52.

Equal compression along a and c gives ρ = 0.21, less than no strain at all. The high-temperature limit explains this. When all splittings are small compared with kT, the hole weight operator is exp(H/kT) ≈ 1 + H/kT, apart from a constant factor. Its X and Z diagonal elements give Ix − Iz ∝ (E_X − E_Z)/kT and Ix + Iz ≈ 2, hence again ρ ≈ δ/(2kT). In the unstrained crystal the splittings are comparable with kT rather than small, yet the estimate of 0.29, with δ = 15 meV, is close to the full result of 0.28. Under equal compression Y lies far below and holds almost no holes, so the two-level limit of section 5 applies instead. It has the same form and gives 0.22, with δ = 11.3 meV. Pushing Y away does not by itself improve the polarisation here; δ must grow.

**7. Where the polarisation reverses**

Insert the free-surface condition into δ = 0 and collect terms:

Δ1 + [D4 + D5 − (D4 − D5)C12/C11] εxx + [D3 − (D4 − D5)C13/C11] εzz = 0

For fixed εxx = −2.184 %, the brackets are −8.061 eV and 8.229 eV, and

εzz = −(0.0150 + 0.1761)/8.229 = −2.32 %

A root search on ρ from all six states finds the same strain. There is a symmetry reason. With Δ2 = Δ3 the spin-orbit term is proportional to L·σ, which is unchanged by a common rotation of orbitals and spins. If E_X = E_Z as well, a quarter turn about y exchanges X and Z and leaves the zone-centre Hamiltonian unchanged, so Ix = Iz.

The actual εzz is −1.96 %. In this zone-centre model without confinement, a further compression of 0.36 % along c, at fixed compression along a, would therefore remove the polarisation, and more would turn it parallel to c. For the 3 nm well of section 8, 0.32 to 0.33 % is enough.

**8. Corrections for a quantum well**

The k-dependent terms have the same tensor form as the strain terms. Replace D1…D5 by A1…A5 and εij by ki kj, and multiply by ħ²/2m0. For motion along y the coefficients are

X: A2 + A4 − A5 = −0.44 − 3.46 + 3.40 = −0.50
Y: A2 + A4 + A5 = −7.30
Z: A2 = −0.44

The corresponding hole masses are 2.0, 0.14 and 2.3 m0. In a well of width L with hard walls, the lowest state has ⟨ky²⟩ = (π/L)², so confinement changes δ by

(A4 − A5) ħ²π²/(2m0L²) = −0.06 × 41.8 meV = −2.5 meV

for L = 3 nm. Confinement lowers X slightly more than Z, and the zone-centre ρ falls from 0.52 to 0.48.

Away from the zone centre, X is light along x (0.14 m0) and heavy along z (2.0 m0), while Z is the reverse, and a term in kx kz mixes them. A thermal average over the in-plane wavevector, with an electron mass of 0.2 m0 and these confined states, gives ρ = 0.45 at low density. With 10¹³ cm⁻² electrons and as many holes, Fermi statistics give ρ = 0.33. Fermi statistics for the holes alone would give 0.36, and for the electrons alone 0.40, so both carriers contribute to the drop. The x-polarised share is then 66 %, still a majority.

**9. Sensitivity and real devices**

Since δ is a small difference of large terms, its inputs need care. Raising one deformation potential by 10 % in magnitude, with the others fixed, changes δ by −16 meV for D3, +3 meV for D4 and +14 meV for D5. Raising all three together changes it by only 1.5 meV. Because δ is linear in D3, raising D3 alone by 20 % would reverse the predicted polarisation. Deformation potentials should therefore be taken from one consistent set, and δ recomputed for each set considered. The lattice constants and Δ1 need the same care. With InN values a, c = 3.538, 5.704 Å, δ is 26 meV and the zone-centre ρ at 300 K is 0.46. With 3.548, 5.760 Å, δ is 14 meV and ρ is 0.26. With the original lattice constants, Δ1 = 10 or 25 meV gives ρ = 0.44 or 0.64.

Partial relaxation matters as much. If 10 % of the strain along a is lost and εzz is kept, δ falls to 12 meV. If 10 % is lost along c instead, with εxx kept, δ rises to 46 meV. A measured relaxation must be assigned to its direction before it is used here.

The assumption of equal momentum matrix elements is less critical. In the zone-centre model at 300 K, without confinement, the x strength would have to fall to 0.32 of the z strength to cancel the polarisation. For the well at 10¹³ cm⁻² the margin is smaller: a ratio of 0.51 is enough.

The parameters are rough typical values for a blue-emitting m-plane well on GaN, and none is meant to be extreme. Real m-plane InGaN emitters do emit mainly perpendicular to c. Their room-temperature polarisation ratios are roughly several tenths, and can be higher at larger indium content. The model's 0.3 to 0.5 has the right sign and rough size, but the uncertainty in δ forbids a closer comparison. Devices under strong injection break the assumption of non-degenerate carriers; in the example, Fermi statistics for electrons and holes together lower ρ from 0.45 to 0.33. The values for the well keep only the lowest hard-wall subband. Including six hole subbands and their coupling through ky, with electrons still in their lowest subband, changes ρ little: to 0.46 at low density and 0.34 at 10¹³ cm⁻². Alloy disorder, hole localisation, excitons and finite barriers are left out, and their effect on ρ has not been sized. The numerical output below lists the remaining inputs and intermediate values.

Values computed for the example and the checks

```
In fraction 0.20, well width 3.0 nm, T 300 K
GaN a, c: 3.189, 5.185 angstrom
InN a, c: 3.545, 5.703 angstrom
alloy a, c: 3.2602, 5.2886 angstrom
C11, C12, C13: 360, 140, 105 GPa
Delta1, Delta2=Delta3: 15.0, 5.0 meV
D1..D6: -3.7, 4.5, 8.2, -4.1, -4.0, -5.5 eV
A1..A6: -7.20, -0.44, 6.70, -3.46, -3.40, -4.90 (hbar^2/2m0)
strain xx, yy, zz: -2.184, 1.421, -1.959 %
normal strain by energy minimisation: 1.421 %
delta term (D4+D5)exx: 176.90 meV
delta term (D4-D5)eyy: -1.42 meV
delta term D3 ezz: -160.63 meV
strain part of delta: 14.84 meV
delta = E_X-E_Z: 29.84 meV
E_X-E_Y: 288.4 meV
coupling g: 4.909 meV; Omega: 31.42 meV
six-state gap, top to second pair: 31.41 meV
Z weight of top pair, six-state: 0.0251
Z weight of top pair, formula: 0.0250
kT: 25.85 meV
rho, six-state: 0.5152; formula: 0.5153
I_x/I_z: 3.125; I_x share: 75.8 %
rho at 10 K, six-state: 0.9498
rho at 100 K, six-state: 0.9015
rho at 400 K, six-state: 0.4051
largest formula error in scan: 1.8e-04
rho without strain: 0.2775
equal compression: delta 11.33 meV
equal compression: rho 0.2131
reversal strain zz: -2.322 %
reversal strain zz, six-state root: -2.322 %
masses along x of X, Y, Z: 0.137, 2.000, 2.273 m0
masses along y of X, Y, Z: 2.000, 0.137, 2.273 m0
masses along z of X, Y, Z: 2.000, 2.000, 0.139 m0
confinement change of delta: -2.51 meV
rho with confinement, k=0: 0.4792
electron mass: 0.20 m0
rho averaged over in-plane k, dilute: 0.4536
rho averaged over in-plane k, 1e13 cm^-2: 0.3258
delta, 10% relaxed along a: 12.24 meV
delta, 10% relaxed along c: 45.96 meV
delta change, |D3| up 10%: -16.06 meV
delta change, |D4| up 10%: 3.13 meV
delta change, |D5| up 10%: 14.42 meV
delta change, D3, D4, D5 all up 10%: 1.48 meV
x/z momentum-strength ratio giving rho=0: 0.320
```
